# Threshold Speed for Optical-Phonon Emission by a Conduction Electron

## Problem

An electron driven by the field in a transistor channel passes much of its energy to the crystal by emitting phonons. Consider one conduction electron in an isotropic, parabolic band,

\[
E(k)=\frac{\hbar^2k^2}{2m},
\]

where \(E\) is measured from the band bottom, \(k\) is the magnitude of the wavevector \(\mathbf k\) measured from the band minimum, and \(m\) is 0.26 electron masses. The crystal has an optical phonon of energy \(\hbar\omega=63\) meV, taken to be independent of the phonon wavevector. The final electron states are empty and all levels are sharp.

(a) Find the lowest electron energy at which this phonon can be emitted, if the electron stays in the band. Does momentum conservation raise it?

(b) Show that the electron reaches this threshold at a speed near 290 km/s. How many figures do the data support?

(c) The mass 0.26 stands for an ellipsoidal valley with masses \(m_l=0.92\) along one axis and \(m_t=0.19\) along the other two. What does the speed in (b) mean for such a valley?

(d) The band is not quite parabolic. Find the threshold speed if \(E(1+\alpha E)=\hbar^2k^2/(2m)\), with \(\alpha=0.5\) per eV.

(e) At 300 K, what fraction of a dilute electron gas in equilibrium already lies above the threshold, and does this gas heat the crystal?

(f) Estimate the effects of occupied final states, for \(10^{17}\) electrons per cm³ in six equal valleys, and of a finite electron lifetime of 0.2 ps. Find also the threshold speed for a softer phonon of 19 meV.

The parameters are rough typical values for electrons in silicon.

## Solution

### (a) The threshold energy

Let the electron go from \(\mathbf k\) to \(\mathbf k'\) while it emits a phonon of wavevector \(\mathbf q\). Conservation of energy and of crystal momentum requires

\[
E(k')=E(k)-\hbar\omega,\qquad \mathbf k'=\mathbf k-\mathbf q .
\]

The band has no states below \(E=0\), so \(E(k')\ge 0\). The first equation then gives

\[
E(k)\ge\hbar\omega .
\]

This condition is necessary. To see whether it is also sufficient, suppose that it holds and write \(k_0\) for the wavevector at which \(E(k_0)=\hbar\omega\). Energy conservation becomes

\[
\frac{\hbar^2k'^2}{2m}=\frac{\hbar^2k^2}{2m}-\frac{\hbar^2k_0^2}{2m}
\quad\Longrightarrow\quad
k'=\sqrt{k^2-k_0^2}.
\]

The direction of \(\mathbf k'\) is free. For each direction, the phonon wavevector \(\mathbf q=\mathbf k-\mathbf k'\) balances the momentum, and its magnitude lies between \(k-k'\) and \(k+k'\). Since the phonon energy does not depend on \(\mathbf q\), every such phonon is available at the same energy cost. Momentum conservation selects the phonon but does not raise the threshold.

At the threshold itself \(k=k_0\) and \(k'=0\): the electron stops at the band bottom and the phonon carries away the whole wavevector, \(\mathbf q=\mathbf k\). If the electron moves to another valley, \(\mathbf q\) also contains the separation of the two valleys. The energy argument is unchanged provided that both minima lie at the same energy.

The threshold marks where emission becomes possible, not where it becomes rapid. The number of final states below energy \(E'\) grows as \(k'^3\), hence as \(E'^{3/2}\), so the number per unit energy grows as \(E'^{1/2}\). If the coupling strength does not depend on \(\mathbf q\), the emission rate in lowest-order perturbation theory follows this density of states:

\[
\text{rate}\propto\sqrt{E-\hbar\omega}\qquad(E\ge\hbar\omega).
\]

It starts from zero at the threshold.

### (b) The threshold speed

The speed of an electron wave packet is its group speed,

\[
v=\frac1\hbar\frac{dE}{dk}=\frac1\hbar\,\frac{2\hbar^2k}{2m}=\frac{\hbar k}{m}.
\]

Thus \(k=mv/\hbar\), and substitution into the band energy gives

\[
E=\frac{\hbar^2}{2m}\left(\frac{mv}{\hbar}\right)^2=\frac12mv^2 .
\]

The effective mass takes the place of the free-electron mass. Setting \(E=\hbar\omega\) and solving for the positive speed,

\[
v_0=\sqrt{\frac{2\hbar\omega}{m}} .
\]

In SI units the phonon energy is \(1.0094\times10^{-20}\) J and the effective mass is \(2.3684\times10^{-31}\) kg. Therefore

\[
v_0^2=\frac{2\times1.0094\times10^{-20}\ \text{J}}{2.3684\times10^{-31}\ \text{kg}}
=8.52\times10^{10}\ \text{m}^2/\text{s}^2,
\]

\[
v_0=2.92\times10^5\ \text{m/s}=292\ \text{km/s}=2.92\times10^7\ \text{cm/s}.
\]

To two figures this is 290 km/s, as was to be shown. The corresponding wavevector is \(k_0=\sqrt{2m\hbar\omega}/\hbar=0.656\) nm⁻¹.

The conservation laws can also be searched directly, without the formula for \(v_0\). When the speed is raised from 200 km/s in steps of 0.25 km/s, and all phonon wavevectors along the motion from 0 to 2 nm⁻¹ are tried at each speed, the first speed that permits emission is 292.00 km/s. The formula gives 291.95 km/s, which agrees within one step.

For the precision, take the logarithm of \(v_0\) and differentiate:

\[
\ln v_0=\tfrac12\ln(2\hbar\omega)-\tfrac12\ln m
\quad\Longrightarrow\quad
\frac{\delta v_0}{v_0}=\frac12\left(\frac{\delta(\hbar\omega)}{\hbar\omega}-\frac{\delta m}{m}\right).
\]

If the data are rounded in their last digits, the energy is uncertain by 0.5 meV in 63 meV, or 0.8%, and the mass by 0.005 in 0.26, or 1.9%. In the worst case the two add, and half their sum is about 1.4%. Direct evaluation at the extremes gives 288 and 296 km/s. The third figure of 292 is therefore not secured by the data, and "near 290 km/s" is the proper statement.

### (c) An ellipsoidal valley

With a different mass along each axis, the energy and the velocity components are

\[
E=\sum_i\frac{\hbar^2k_i^2}{2m_i},\qquad
v_i=\frac1\hbar\frac{\partial E}{\partial k_i}=\frac{\hbar k_i}{m_i}.
\]

The argument of part (a) still gives the threshold energy \(\hbar\omega\), because it needs only a band bottom at zero energy and a phonon energy independent of \(\mathbf q\). The speed at this energy now depends on direction. Introduce the scaled components

\[
w_i=\frac{\hbar k_i}{\sqrt{m_i}},\qquad\text{so that}\qquad
E=\frac12\sum_iw_i^2,\qquad v_i=\frac{w_i}{\sqrt{m_i}} .
\]

In these variables a surface of constant energy is a sphere of squared radius \(2E\). If \(\theta\) is the angle between \(\mathbf w\) and the long axis of the ellipsoid, then

\[
v^2=\sum_i\frac{w_i^2}{m_i}
=2E\left(\frac{\cos^2\theta}{m_l}+\frac{\sin^2\theta}{m_t}\right).
\]

Since \(m_l>m_t\), the smallest speed occurs at \(\theta=0\) and the largest at \(\theta=90^\circ\). At \(E=\hbar\omega\) they are

\[
\sqrt{\frac{2\hbar\omega}{m_l}}=155\ \text{km/s},\qquad
\sqrt{\frac{2\hbar\omega}{m_t}}=342\ \text{km/s}.
\]

To find the average, note that allowed states are spread uniformly in \(\mathbf k\). The scaling from \(k_i\) to \(w_i\) is linear, so they are also spread uniformly in \(\mathbf w\). A thin energy shell is a spherical shell of uniform thickness in \(\mathbf w\), and the three components are equivalent on it. Their squares add to \(2E\), so each has the average \(\langle w_i^2\rangle=2E/3\). Hence

\[
\langle v^2\rangle=\sum_i\frac{\langle w_i^2\rangle}{m_i}
=\frac{2E}{3}\left(\frac1{m_l}+\frac2{m_t}\right)
=\frac{2E}{m_c},\qquad
\frac3{m_c}=\frac1{m_l}+\frac2{m_t}.
\]

The mass \(m_c\) is called the conductivity mass. Here

\[
m_c=\frac{3}{1/0.92+2/0.19}=0.258,
\]

which rounds to the 0.26 of the problem. The speed found in (b) is therefore the root-mean-square speed over all states at the threshold energy. With the unrounded \(m_c\) it is 293 km/s, and a count of states on a three-dimensional grid, within 2% of the threshold energy, gives the same value.

This changes how the result may be used. Written in terms of velocity, the energy is \(E=\tfrac12\sum_i m_iv_i^2\), which lies between \(\tfrac12m_tv^2\) and \(\tfrac12m_lv^2\). An electron slower than 155 km/s is below threshold whatever its direction, and one faster than 342 km/s is above it. Between these limits the speed alone does not decide. At 200 km/s, for instance, an electron moving along the long axis can emit the phonon, while one moving across it cannot. The energy is the true criterion.

### (d) A nonparabolic band

Return to an isotropic band, where \(m\) now denotes the mass at the band bottom. Differentiating \(E+\alpha E^2=\hbar^2k^2/(2m)\) with respect to \(k\) gives

\[
(1+2\alpha E)\frac{dE}{dk}=\frac{\hbar^2k}{m}
\quad\Longrightarrow\quad
v=\frac{\hbar k}{m(1+2\alpha E)} .
\]

The band relation itself supplies \(\hbar k=\sqrt{2mE(1+\alpha E)}\), so

\[
v=\sqrt{\frac{2E}{m}}\;\frac{\sqrt{1+\alpha E}}{1+2\alpha E}.
\]

For \(\alpha\to0\) the parabolic result returns. For small \(\alpha E\), the square root is \(1+\tfrac12\alpha E\) and the reciprocal of the denominator is \(1-2\alpha E\) to first order. Their product is \(1-\tfrac32\alpha E\), so the speed falls. The band flattens relative to the parabola, and the electron gains less speed for the same energy.

At threshold \(\alpha E=0.5\times0.063=0.0315\), and

\[
v=292\ \text{km/s}\times\frac{\sqrt{1.0315}}{1.063}=279\ \text{km/s}.
\]

This is 4.5% below the parabolic value. The shift exceeds the rounding uncertainty found in (b), so 290 km/s belongs to the parabolic model, and this band would be described by 280 km/s.

### (e) Electrons and phonons at 300 K

In a dilute gas the occupation of a state is proportional to \(e^{-E/k_BT}\), and for a parabolic band the density of states is proportional to \(\sqrt E\). Put \(\varepsilon=E/k_BT\) and \(x=\hbar\omega/k_BT\). Since \(\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon}d\varepsilon=\sqrt\pi/2\), the fraction above threshold is

\[
f=\frac{2}{\sqrt\pi}\int_x^\infty\sqrt\varepsilon\,e^{-\varepsilon}\,d\varepsilon .
\]

Integration by parts gives

\[
\int_x^\infty\sqrt\varepsilon\,e^{-\varepsilon}d\varepsilon
=\sqrt x\,e^{-x}+\frac12\int_x^\infty\frac{e^{-\varepsilon}}{\sqrt\varepsilon}\,d\varepsilon .
\]

In the last integral set \(\varepsilon=s^2\), so that \(d\varepsilon/\sqrt\varepsilon=2\,ds\). The second term becomes \(\int_{\sqrt x}^\infty e^{-s^2}ds=\tfrac{\sqrt\pi}{2}\operatorname{erfc}\sqrt x\), and

\[
f=2\sqrt{\frac x\pi}\,e^{-x}+\operatorname{erfc}\sqrt x .
\]

At 300 K, \(k_BT=25.85\) meV and \(x=63.0/25.85=2.437\), which gives \(f=18\%\). Nearly one electron in five can emit the phonon before any field is applied. In the opposite limit \(T\to0\), \(x\) grows without bound and \(f\) vanishes. A dilute gas then needs a field, or some other source of energy, to reach the threshold.

These 18% do not heat the crystal, because phonons are also absorbed. The mean number of phonons in a mode in equilibrium follows from the sum over its levels, \(Z=\sum_n e^{-nx}=1/(1-e^{-x})\):

\[
N=-\frac{d\ln Z}{dx}=\frac{e^{-x}}{1-e^{-x}}=\frac1{e^x-1}=0.096 .
\]

The squared matrix element of an oscillator coordinate is proportional to \(n\) for the step from \(n\) to \(n-1\) quanta, and to \(n+1\) for the step upward. Averaged over the thermal distribution, absorption carries the factor \(N\) and emission the factor \(N+1\).

Consider a pair of electron states with energies \(E\) and \(E-\hbar\omega\). Suppose that the electrons follow a Maxwell distribution with their own temperature \(T_e\), while the phonons are at \(T\). The rate of emission from the upper state, divided by the rate of absorption from the lower one, is

\[
\frac{(N+1)\,e^{-E/k_BT_e}}{N\,e^{-(E-\hbar\omega)/k_BT_e}}
=\exp\left(\frac{\hbar\omega}{k_BT}-\frac{\hbar\omega}{k_BT_e}\right),
\]

where \((N+1)/N=e^{x}\) was used. For \(T_e=T\) the ratio is 1 for every pair, so no net energy passes to the crystal. For \(T_e>T\) emission prevails. For a Maxwell distribution without drift, dissipation through this phonon thus requires electrons hotter than the lattice, not merely electrons above the threshold. A drift adds energy of its own, so a drifting gas can heat the crystal even when the spread of its velocities still corresponds to \(T\).

### (f) Occupied states, finite lifetime and a softer phonon

**Occupied final states.** An electron at threshold ends at the band bottom, so the occupation there measures the blocking. Let \(\mu\) be the chemical potential, measured from the band bottom. With two spins and six valleys, the density of a dilute gas is

\[
n=12\,e^{\mu/k_BT}\prod_i\int_{-\infty}^{\infty}\frac{dk_i}{2\pi}\,
e^{-\hbar^2k_i^2/(2m_ik_BT)} .
\]

Each Gaussian integral, including its factor \(1/2\pi\), equals \(\sqrt{m_ik_BT/(2\pi\hbar^2)}\). Therefore

\[
n=N_c\,e^{\mu/k_BT},\qquad
N_c=12\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2},\qquad
m_d=(m_lm_t^2)^{1/3}.
\]

The masses give \(m_d=0.321\) electron masses and \(N_c=2.7\times10^{19}\) cm⁻³ at 300 K. The occupation of the band bottom is \(e^{\mu/k_BT}=n/N_c=0.36\%\), so blocking is negligible at this density. It becomes important as \(n\) approaches \(N_c\), where the dilute-gas formula itself fails.

**Finite lifetime.** A state that lasts for a time \(\tau\) has an energy width of about \(\hbar/\tau\), which is 3.3 meV for 0.2 ps. If the threshold energy is spread by half this width to either side, the corresponding speeds run from 288 to 296 km/s. This is an estimate of the blur, not a shift of its centre, and it happens to be about as large as the rounding range in (b).

**A softer phonon.** In the parabolic model the threshold speed scales as the square root of the phonon energy:

\[
v=292\ \text{km/s}\times\sqrt{\frac{19}{63}}=160\ \text{km/s}.
\]

In this isotropic model, an electron with a speed between 160 and 292 km/s can therefore still lose energy by emission if such a mode couples to it. The speed in (b) is the threshold for the 63 meV phonon alone.

### The model beside silicon

The masses, phonon energy and nonparabolicity used here are close to those commonly adopted for electrons in silicon, and \(10^{17}\) cm⁻³ represents moderate doping. Two simplifications deserve notice. In silicon, symmetry suppresses the emission of optical phonons within one valley, and phonons near 63 meV act mainly by moving electrons between valleys. In bulk unstrained silicon the valley minima lie at the same energy, so the threshold energy is unchanged, as noted in (a). In a narrow channel under a gate, confinement can separate the lowest levels of differently oriented valleys by tens of meV, and the threshold for a transfer between such valleys then changes. The isotropic mass, in turn, replaces a range of 155 to 342 km/s by a single root-mean-square value. Nonparabolicity lowers the isotropic estimate by about 13 km/s. In heavily doped source and drain regions, where the electron density can exceed \(N_c\), the assumption of empty final states also fails. The threshold speed should not be confused with the drift velocity, which is the average of the velocity vectors of many electrons. In silicon at room temperature the drift velocity saturates at roughly 100 km/s in high fields. An individual electron can move much faster than this average, since velocities in opposite directions largely cancel in it.

The values used above are listed in the numerical output.

## Calculated quantities

```
Effective mass: 0.26 electron masses
Electron mass: 9.10938e-31 kg
Phonon energy: 63.0 meV
Phonon energy in SI: 1.0094e-20 J
Effective mass in SI: 2.3684e-31 kg
Speed squared: 8.5235e+10 m^2/s^2
Threshold wavevector: 0.6557 1/nm
Threshold speed, formula: 291.95 km/s
Threshold speed, formula: 2.920e+07 cm/s
Threshold speed, band slope: 291.95 km/s
First allowed speed in scan: 292.00 km/s
Rounding range, low: 288.0 km/s
Rounding range, high: 296.0 km/s
Longitudinal mass: 0.92 electron masses
Transverse mass: 0.19 electron masses
Conductivity mass: 0.2583 electron masses
Speed along long axis: 155.2 km/s
Speed across long axis: 341.5 km/s
Rms shell speed, formula: 292.9 km/s
Rms shell speed, counted: 292.9 km/s
Nonparabolicity: 0.50 1/eV
Nonparabolic speed: 278.9 km/s
Nonparabolic change: -4.46 %
Temperature: 300 K
Thermal energy kT: 25.85 meV
Phonon energy over kT: 2.437 (no unit)
Electrons above threshold: 18.1 %
Phonon occupation: 0.0958 (no unit)
Electron density: 1.0e+17 1/cm^3
Density-of-states mass: 0.3214 electron masses
Effective density of states: 2.74e+19 1/cm^3
Band-bottom occupation: 0.36 %
Lifetime: 0.20 ps
Lifetime level width: 3.29 meV
Blurred threshold, low: 288.1 km/s
Blurred threshold, high: 295.7 km/s
Softer phonon energy: 19.0 meV
Softer phonon threshold: 160.3 km/s
```
